# A Uniform Field Does Not Gradually Spin-Polarize a Closed-Shell Molecule: a program that tests the result

```python
"""
Claim under test: in a uniform field B along n, a spin-free molecular Hamiltonian
plus g mu_B B S_n has levels E_orb(B) + g mu_B B M with fixed S and M.
A singlet never acquires spin polarization; it can only cross other levels.

S, M    total spin and its projection on the field
L_n     orbital angular momentum along n, about the carbon nucleus
t, U    hopping and on-site repulsion of a two-site, two-electron Hubbard model
b       g mu_B B in that model; J is its triplet-singlet gap at b = 0
Methylene axes: x out of plane, y along H-H, z along the twofold axis.
Atomic units are used internally unless a name says otherwise.
"""
import os
for variable in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[variable] = "1"
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh
from scipy.optimize import minimize, minimize_scalar, newton
from scipy.constants import physical_constants as pc
from pyscf import gto, scf, mp, cc, mcscf, ao2mo, lib

lib.num_threads(1)
HARTREE_EV = pc["Hartree energy in eV"][0]
FIELD_TESLA = pc["atomic unit of mag. flux density"][0]
G_FACTOR = abs(pc["electron g factor"][0])


def electron_operators(norb, nelec):
    """Spin-summed excitations and local spin operators at fixed electron number."""
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    parity = sp.csr_matrix(np.diag([1.0, -1.0]))
    unit = sp.csr_matrix(np.eye(2))
    ladder = []
    for mode in range(2 * norb):
        op = sp.csr_matrix(np.eye(1))
        for k in range(2 * norb):
            factor = parity if k < mode else lower if k == mode else unit
            op = sp.kron(op, factor, format="csr")
        ladder.append(op)
    number = sum(a.T @ a for a in ladder).diagonal()
    keep = np.flatnonzero(np.isclose(number, nelec))

    def hop(i, j):
        return (ladder[i].T @ ladder[j]).tocsr()[keep][:, keep]

    exc = [[hop(2*p, 2*q) + hop(2*p+1, 2*q+1) for q in range(norb)]
           for p in range(norb)]
    local_spin = []
    for p in range(norb):
        up = hop(2*p, 2*p+1)
        local_spin.append([(up + up.T) * 0.5, (up - up.T) * (-0.5j),
                           (hop(2*p, 2*p) - hop(2*p+1, 2*p+1)) * 0.5])
    return exc, local_spin


def one_body(exc, matrix):
    n = len(exc)
    return sum(exc[p][q] * matrix[p, q] for p in range(n) for q in range(n))


def many_body(exc, h, g):
    n = len(exc)
    result = one_body(exc, h - 0.5 * np.einsum("pqqs->ps", g))
    for p in range(n):
        for q in range(n):
            result = result + exc[p][q] @ one_body(exc, g[p, q]) * 0.5
    return result.tocsr()


# ---------- Two-site model: exact states against a canted determinant ----------
t, U = 1.0, 8.0
exc2, spin2 = electron_operators(2, 2)
repulsion = np.zeros((2, 2, 2, 2))
repulsion[0, 0, 0, 0] = repulsion[1, 1, 1, 1] = U
dimer = many_body(exc2, np.array([[0, -t], [-t, 0]]), repulsion).toarray()
sz2 = (spin2[0][2] + spin2[1][2]).toarray()
stagger_x = (spin2[0][0] - spin2[1][0]).toarray()
levels = np.linalg.eigvalsh(dimer)
J = levels[1] - levels[0]
assert np.isclose(J, (np.sqrt(U*U + 16*t*t) - U) / 2, atol=1e-11)
hopping_matrix = -t * np.kron([[0, 1], [1, 0]], np.eye(2))
spin_z_matrix = np.kron(np.eye(2), np.diag([0.5, -0.5]))


def dimer_levels(b, d=0.0):
    return np.linalg.eigvalsh(dimer + b * sz2 + d * stagger_x)


def determinant_state(parameters, b):
    """Energy, its gradient and <Sz> for a general two-electron determinant."""
    raw = parameters[:8].reshape(4, 2) + 1j * parameters[8:].reshape(4, 2)
    inverse = np.linalg.inv(raw.conj().T @ raw)
    density = raw @ inverse @ raw.conj().T
    fock = (hopping_matrix + b * spin_z_matrix).astype(complex)
    energy = np.trace(fock @ density).real
    for i in (0, 2):
        up, down, mixed = density[i, i], density[i+1, i+1], density[i, i+1]
        energy += U * (up.real * down.real - abs(mixed)**2)
        fock[i, i] += U * down
        fock[i+1, i+1] += U * up
        fock[i, i+1] -= U * mixed
        fock[i+1, i] -= U * np.conj(mixed)
    acted = fock @ raw
    slope = 2 * (acted - density @ acted) @ inverse
    gradient = np.concatenate([slope.real.ravel(), slope.imag.ravel()])
    return energy, gradient, np.trace(spin_z_matrix @ density).real


print(f"Hubbard model: t = {t:.1f}, U = {U:.1f}, J = {J:.6f} (units of t)")
print("b/J, exact -<Sz>, determinant -<Sz>, exact E/t, determinant E/t")
rng = np.random.default_rng(4)
for fraction in (0.25, 0.50, 0.75):
    b = fraction * J
    values, vectors = np.linalg.eigh(dimer + b * sz2)
    exact_m = -(vectors[:, 0].conj() @ sz2 @ vectors[:, 0]).real
    trials = [minimize(lambda x: determinant_state(x, b)[:2],
                       rng.normal(size=16), jac=True, method="BFGS")
              for _ in range(6)]
    best = min(trials, key=lambda result: result.fun)
    mean_m = -determinant_state(best.x, b)[2]
    root = (4*t*t - b*b) / U
    c = (root**2 - b*b) / (4*t*t - b*b)
    assert abs(exact_m) < 1e-10
    assert abs(best.fun - (-root + U*c/2)) < 1e-6
    assert abs(mean_m - b*(1-c)/root) < 1e-3
    assert best.fun > values[0]
    print(f"  {fraction:.2f}  {abs(exact_m):.4f}  {mean_m:.4f}"
          f"  {values[0]:.6f}  {best.fun:.6f}")
for fraction, expected in ((0.99, 0.0), (1.01, 1.0)):
    vector = np.linalg.eigh(dimer + fraction*J*sz2)[1][:, 0]
    polarization = -(vector.conj() @ sz2 @ vector).real
    assert abs(polarization - expected) < 1e-10
    print(f"Exact -<Sz> at b/J = {fraction:.2f}: {abs(polarization):.4f}")
crossing_levels = dimer_levels(J)
assert crossing_levels[1] - crossing_levels[0] < 1e-10
d = 0.01 * t


def split_levels(b):
    energies = dimer_levels(b, d)
    return energies[1] - energies[0]


opened = minimize_scalar(split_levels, bounds=(0.8*J, 1.2*J), method="bounded",
                         options={"xatol": 1e-8}).fun
predicted = np.sqrt(2) * d / np.sqrt(1 + (J/(2*t))**2)
assert abs(opened / predicted - 1) < 0.01
print(f"Staggered transverse field d = {d:.3f} t opens gap {opened:.6f} t")
print(f"First-order gap prediction: {predicted:.6f} t")

# ---------- Methylene: energies at the two minima ----------
GEOMETRY = {"singlet": (1.11, 102.0), "triplet": (1.08, 134.0)}
CC_BASIS = {"C": "cc-pvtz", "H": "cc-pvdz"}


def methylene(length, angle, basis, unpaired):
    half = np.radians(angle / 2)
    y, z = length * np.sin(half), length * np.cos(half)
    return gto.M(atom=[["C", (0, 0, 0)], ["H", (0, y, z)], ["H", (0, -y, z)]],
                 basis=basis, spin=unpaired, unit="Angstrom", verbose=0)


def mean_field(mol):
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    mf.conv_tol = 1e-8
    mf.kernel()
    assert mf.converged
    return mf


def mp2_energy(length, angle, unpaired):
    mf = mean_field(methylene(length, angle, "cc-pvdz", unpaired))
    return mf.e_tot + mp.MP2(mf, frozen=1).kernel()[0]


cc_energy = {}
for name, unpaired in (("singlet", 0), ("triplet", 2)):
    length, angle = GEOMETRY[name]
    centre = mp2_energy(length, angle, unpaired)
    for dr, da in ((0.06, 0), (-0.06, 0), (0, 12), (0, -12)):
        assert mp2_energy(length + dr, angle + da, unpaired) > centre
    mf = mean_field(methylene(length, angle, CC_BASIS, unpaired))
    coupled = cc.CCSD(mf, frozen=1)
    coupled.kernel()
    assert coupled.converged
    cc_energy[name] = coupled.e_tot + coupled.ccsd_t()
    print(f"CH2 {name}: r = {length:.2f} angstrom, angle = {angle:.0f} deg,"
          f" E[CCSD(T)] = {cc_energy[name]:.6f} hartree")
gap = cc_energy["singlet"] - cc_energy["triplet"]
spin_only_field = 2 * gap / G_FACTOR
assert gap > 0
assert abs(spin_only_field * FIELD_TESLA / 3400 - 1) < 0.25
print(f"Electron g factor (magnitude): {G_FACTOR:.6f}")
print(f"Singlet-triplet gap between minima: {gap*HARTREE_EV:.4f} eV")
print(f"Spin-only crossing field: {spin_only_field*FIELD_TESLA:.0f} T")
topic_field = 3400 / FIELD_TESLA
print(f"g mu_B B at 3400 T: {G_FACTOR*topic_field/2*HARTREE_EV:.4f} eV")

# Integer eigenvalues on an atom test the angular-momentum integrals.
carbon = gto.M(atom="C 0 0 0", basis="cc-pvdz", spin=2, verbose=0)
atom_l = eigh(-1j * carbon.intor("int1e_cg_irxp", comp=3)[2],
              carbon.intor("int1e_ovlp"), eigvals_only=True)
assert np.allclose(atom_l, np.round(atom_l), atol=1e-8)
assert np.isclose(max(atom_l), 2, atol=1e-8)

# ---------- Methylene: active-space Hamiltonian in a magnetic field ----------
exc6, local6 = electron_operators(6, 6)
total_spin = [sum(site[k] for site in local6).tocsr() for k in range(3)]
spin_squared = sum(s @ s for s in total_spin).tocsr()
projection = total_spin[2].diagonal().real
sector = {m: np.flatnonzero(np.isclose(projection, m)) for m in range(-3, 4)}
identity = sp.identity(len(projection), format="csr")


def block(operator, m):
    index = sector[m]
    return operator[index][:, index].toarray()


def active_model(name):
    mol = methylene(*GEOMETRY[name], "cc-pvdz", 0)
    mf = mean_field(mol)
    cas = mcscf.CASSCF(mf, 6, 6).state_average_([1/3, 1/3, 1/3])
    cas.kernel()
    assert cas.converged
    core, active = cas.mo_coeff[:, :1], cas.mo_coeff[:, 1:7]
    density = 2 * core @ core.T
    coulomb, exchange = mf.get_jk(mol, density)
    potential = coulomb - exchange / 2
    hcore = mf.get_hcore()
    constant = mf.energy_nuc() + np.sum(density * (hcore + potential/2))
    h = active.T @ (hcore + potential) @ active
    g = ao2mo.kernel(mol, active, compact=False).reshape(6, 6, 6, 6)
    hamiltonian = many_body(exc6, h, g) + identity * constant
    own = np.linalg.eigvalsh(block(hamiltonian, 0))[:3]
    assert np.allclose(own, np.sort(cas.e_states), atol=1e-5)
    angular = -1j * mol.intor("int1e_cg_irxp", comp=3)
    rr = mol.intor("int1e_rr").reshape(3, 3, mol.nao, mol.nao)
    return {"H": hamiltonian, "L": angular, "rr": rr,
            "active": active, "core_density": density}


def field_parts(model, direction):
    n = np.asarray(direction, dtype=float)
    angular = np.einsum("k,kij->ij", n, model["L"])
    perpendicular = (np.einsum("kkij->ij", model["rr"])
                     - np.einsum("k,l,klij->ij", n, n, model["rr"]))
    active = model["active"]
    core_size = np.sum(model["core_density"] * perpendicular)
    return active.T @ angular @ active, active.T @ perpendicular @ active, core_size


def orbital_hamiltonian(model, direction, field):
    angular, perpendicular, core_size = field_parts(model, direction)
    change = field/2 * angular + field**2/8 * perpendicular
    return (model["H"] + one_body(exc6, change)
            + identity * (field**2/8 * core_size)).tocsr()


def lowest(hamiltonian, kind):
    if kind == "singlet":
        matrix = block(hamiltonian + spin_squared, 0)
    else:
        matrix = block(hamiltonian, 1)
    value, vector = eigh(matrix, subset_by_index=[0, 0])
    return value[0], vector[:, 0]


models = {name: active_model(name) for name in GEOMETRY}
for name, model in models.items():
    vertical = lowest(model["H"], "singlet")[0] - lowest(model["H"], "triplet")[0]
    component = 1 if vertical > 0 else -1
    print(f"CAS gap E_S-E_T at {name} geometry: {vertical*HARTREE_EV:.4f} eV;"
          f" spin-only crossing {2*abs(vertical)/G_FACTOR*FIELD_TESLA:.0f} T,"
          f" M = {component:+d}")

# All spin projections together, with an oblique field and no imposed spin sectors.
oblique = np.array([1.0, 2.0, 2.0]) / 3
orbital = orbital_hamiltonian(models["triplet"], oblique, topic_field)
spin_n = sum(total_spin[k] * oblique[k] for k in range(3))
full = (orbital + spin_n * (G_FACTOR*topic_field/2)).toarray()
full_energy, full_vector = np.linalg.eigh(full)
shifted = np.sort(np.concatenate([
    np.linalg.eigvalsh(block(orbital, m)) + G_FACTOR*topic_field/2*m
    for m in sector]))
sector_error = np.max(abs(full_energy - shifted))
assert sector_error < 1e-9
print(f"Many-electron states compared: {len(full_energy)}")
print(f"Largest full-versus-shifted level error: {sector_error:.1e} hartree")
print("Triplet geometry, oblique 3400 T field: relative E (eV), S, M")
singlets_seen = 0
for k in range(5):
    vector = full_vector[:, k]
    s2 = np.vdot(vector, spin_squared @ vector).real
    m = np.vdot(vector, spin_n @ vector).real
    spin = (np.sqrt(1 + 4*s2) - 1) / 2
    assert abs(spin - round(spin)) < 1e-6 and abs(m - round(m)) < 1e-6
    if round(spin) == 0:
        singlets_seen += 1
        assert abs(m) < 1e-7
    print(f"  {(full_energy[k]-full_energy[0])*HARTREE_EV:.4f}"
          f"  {abs(spin):.3f}  {round(m, 3)+0.0:.3f}")
assert singlets_seen > 0

# Perturbation sum against diagonalization for the singlet, field along H-H.
model = models["singlet"]
weak = 0.002
angular_y, perpendicular_y, core_y = field_parts(model, (0, 1, 0))
states_e, states_v = eigh(block(model["H"] + spin_squared, 0).real)
ground = states_v[:, 0]
coupling = states_v.T @ block(one_body(exc6, angular_y).tocsr(), 0) @ ground
terms = abs(coupling[1:])**2 / (states_e[1:] - states_e[0])
size = ground @ block(one_body(exc6, perpendicular_y).tocsr(), 0) @ ground + core_y
second_order = weak**2 * (size/8 - np.sum(terms)/4)
direct = lowest(orbital_hamiltonian(model, (0, 1, 0), weak), "singlet")[0] - states_e[0]
assert abs(direct - second_order) < 0.01 * weak**2 * np.sum(terms) / 4
share = terms[0] / np.sum(terms)
assert share > 0.5
print(f"Second-order test field: {weak*FIELD_TESLA:.1f} T")
print(f"Singlet shift, direct: {direct*HARTREE_EV*1e3:.5f} meV")
print(f"Singlet shift, second order: {second_order*HARTREE_EV*1e3:.5f} meV")
print(f"First excited singlet: {(states_e[1]-states_e[0])*HARTREE_EV:.4f} eV")
print(f"Its share of the paramagnetic sum: {100*share:.1f} percent")
in_field = lowest(orbital_hamiltonian(model, (0, 1, 0), topic_field), "singlet")[1]
overlap = abs(np.vdot(ground, in_field))**2
assert overlap < 1 - 1e-5
print(f"Singlet squared overlap, 0 T with 3400 T along y: {overlap:.6f}")

# Orbital shifts added to the CCSD(T) energy difference between the minima.
zero = {name: lowest(models[name]["H"], name)[0] for name in models}


def orbital_shift(name, direction, field):
    return lowest(orbital_hamiltonian(models[name], direction, field), name)[0] - zero[name]


print("Field axis, singlet shift, triplet shift (meV at 3400 T), crossing (T)")
for axis, direction in zip("xyz", np.eye(3)):
    shifts = [orbital_shift(name, direction, topic_field)
              for name in ("singlet", "triplet")]

    def mismatch(field):
        return (gap + orbital_shift("singlet", direction, field)
                - orbital_shift("triplet", direction, field) - G_FACTOR*field/2)

    crossing = newton(mismatch, spin_only_field, x1=0.95*spin_only_field, tol=1e-6)
    assert abs(mismatch(crossing)) < 1e-6
    print(f"  {axis}  {shifts[0]*HARTREE_EV*1e3:.2f}"
          f"  {shifts[1]*HARTREE_EV*1e3:.2f}  {crossing*FIELD_TESLA:.0f}")

print("done: every assertion held")
```

Output:

```
Hubbard model: t = 1.0, U = 8.0, J = 0.472136 (units of t)
b/J, exact -<Sz>, determinant -<Sz>, exact E/t, determinant E/t
  0.25  0.0000  0.2230  -0.472136  -0.263110
  0.50  0.0000  0.4561  -0.472136  -0.303032
  0.75  0.0000  0.7105  -0.472136  -0.371609
Exact -<Sz> at b/J = 0.99: 0.0000
Exact -<Sz> at b/J = 1.01: 1.0000
Staggered transverse field d = 0.010 t opens gap 0.013763 t
First-order gap prediction: 0.013764 t
CH2 singlet: r = 1.11 angstrom, angle = 102 deg, E[CCSD(T)] = -39.051705 hartree
CH2 triplet: r = 1.08 angstrom, angle = 134 deg, E[CCSD(T)] = -39.068696 hartree
Electron g factor (magnitude): 2.002319
Singlet-triplet gap between minima: 0.4623 eV
Spin-only crossing field: 3989 T
g mu_B B at 3400 T: 0.3941 eV
CAS gap E_S-E_T at singlet geometry: 0.3715 eV; spin-only crossing 3205 T, M = +1
CAS gap E_S-E_T at triplet geometry: 1.3611 eV; spin-only crossing 11743 T, M = +1
Many-electron states compared: 924
Largest full-versus-shifted level error: 1.3e-13 hartree
Triplet geometry, oblique 3400 T field: relative E (eV), S, M
  0.0000  1.000  -1.000
  0.3941  1.000  0.000
  0.7881  1.000  1.000
  1.6850  0.000  0.000
  2.4467  0.000  0.000
Second-order test field: 470.1 T
Singlet shift, direct: -0.72148 meV
Singlet shift, second order: -0.72186 meV
First excited singlet: 1.7842 eV
Its share of the paramagnetic sum: 99.4 percent
Singlet squared overlap, 0 T with 3400 T along y: 0.974911
Field axis, singlet shift, triplet shift (meV at 3400 T), crossing (T)
  x  13.66  9.18  4044
  y  -36.79  8.87  3558
  z  0.45  8.49  3898
done: every assertion held
```
